# Avalanches and hysteresis in a bistable resistor network with local heating: test program

```python
"""Bistable resistor network with local Joule heating and thermal hysteresis.

Results under test:
 * If eta*r < 1, every avalanche at fixed voltage ends: the function
   F = total power - sum of barriers of metallic bonds rises at each switch.
 * Small time steps reproduce the event-driven avalanche sizes.
 * In a long disordered chain with the r and spread used here, the mean
   precursor size converges with length, whereas the breakdown avalanche
   grows in proportion to length.
Symbols: r = metallic/insulating conductance ratio; eta = switching-off rise
divided by switching-on rise; L = bonds between electrodes; W = lattice width;
spread = half-width of the uniform threshold distribution over its mean.
Internal units: insulating conductance, heat-loss coefficient, mean switching
temperature rise and thermal time are all one. Avalanche size = switch events.
"""
import copy
import numpy as np
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

r, eta = 10.0, 0.08
spread_lattice, spread_chain = 0.5, 0.8
resistance_ins = 1.0e5       # ohm
heat_loss = 1.0e-6           # W/K
heat_capacity = 1.0e-12      # J/K
mean_rise = 10.0             # K
volt = np.sqrt(heat_loss * mean_rise * resistance_ins)
microamp = 1e6 * volt / resistance_ins
tau_us = 1e6 * heat_capacity / heat_loss
rng = np.random.default_rng(12345)
start_cache = {}


def solve_network(head, tail, n, g):
    """Direct Kirchhoff solution; node n is at 1, node n+1 at 0."""
    A = np.zeros((n + 2, n + 2))
    np.add.at(A, (head, head), g)
    np.add.at(A, (tail, tail), g)
    np.add.at(A, (head, tail), -g)
    np.add.at(A, (tail, head), -g)
    Z = np.zeros_like(A)
    Z[:n, :n] = np.linalg.inv(A[:n, :n])
    phi = np.zeros(n + 2)
    phi[n] = 1.0
    phi[:n] = -Z[:n, :n] @ A[:n, n]
    return Z, phi


def bond_ends(L, W):
    n = (L - 1) * W
    ids = np.empty((L + 1, W), dtype=int)
    ids[0], ids[L] = n, n + 1
    ids[1:L] = np.arange(n).reshape(L - 1, W)
    head = np.concatenate([ids[:-1].ravel(), ids[1:L, :-1].ravel()])
    tail = np.concatenate([ids[1:].ravel(), ids[1:L, 1:].ravel()])
    return head, tail


class Network:
    def __init__(self, L, W, spread=None, rise_on=None, ratio=eta):
        self.L, self.W, self.n = L, W, (L - 1) * W
        self.head, self.tail = bond_ends(L, W)
        nb = len(self.head)
        if rise_on is None:
            rise_on = 1 + spread * (2 * rng.random(nb) - 1)
        self.rise_on, self.rise_off = rise_on, ratio * rise_on
        self.g = np.ones(nb)
        self.metal = np.zeros(nb, dtype=bool)
        self.T = np.zeros(nb)
        if (L, W) not in start_cache:
            start_cache[L, W] = solve_network(
                self.head, self.tail, self.n, self.g)
        Z, phi = start_cache[L, W]
        self.Z, self.phi = Z.copy(), phi.copy()

    def drop(self):
        return self.phi[self.head] - self.phi[self.tail]

    def power(self, V):
        return self.g * (V * self.drop()) ** 2

    def current(self, V):
        return V * np.sum((self.g * self.drop())[:self.W])

    def flip(self, b):
        """Switch one bond and update the solution by a rank-one change."""
        dg = (1 - r) if self.metal[b] else (r - 1)
        i, j = self.head[b], self.tail[b]
        z = self.Z[:, i] - self.Z[:, j]
        f = dg / (1 + dg * (z[i] - z[j]))
        self.phi -= f * (self.phi[i] - self.phi[j]) * z
        self.Z -= np.outer(f * z, z)
        self.metal[b] = not self.metal[b]
        self.g[b] = r if self.metal[b] else 1.0

    def spans(self):
        h, t = self.head[self.metal], self.tail[self.metal]
        graph = coo_matrix((np.ones(len(h)), (h, t)),
                           shape=(self.n + 2, self.n + 2))
        label = connected_components(graph, directed=False)[1]
        return label[self.n] == label[self.n + 1]

    def conservation_errors(self):
        flow = (self.g * self.drop())[:self.L * self.W]
        cuts = flow.reshape(self.L, self.W).sum(axis=1)
        cut_error = np.ptp(cuts) / cuts.mean()
        power_error = abs(self.power(1.0).sum() / cuts[0] - 1)
        return cut_error, power_error


def event_avalanche(net, V, first, max_flips=100000):
    """Exact thermal relaxation from one switch event to the next."""
    barrier = (r - 1) * np.sqrt(net.rise_on * net.rise_off / r)
    old = net.power(V).sum() - barrier[net.metal].sum()
    t, times, gain, b = 0.0, [], np.inf, first
    while True:
        net.flip(b)
        times.append(t)
        P = net.power(V)
        new = P.sum() - barrier[net.metal].sum()
        gain = min(gain, (new - old) / barrier[b])
        old = new
        goal = np.where(net.metal, net.rise_off, net.rise_on)
        due = np.flatnonzero(np.where(net.metal, P < goal, P > goal))
        if due.size == 0:
            net.T = P
            return times, gain
        if len(times) >= max_flips:
            return times, gain
        ratio = (P[due] - net.T[due]) / (P[due] - goal[due])
        wait = np.log(np.maximum(ratio, 1.0))
        k = int(np.argmin(wait))
        b = int(due[k])
        net.T = P + (net.T - P) * np.exp(-wait[k])
        net.T[b] = goal[b]
        t += wait[k]


def stepped_avalanche(net, V, first, h, max_flips=5000):
    """Explicit Euler heating; all bonds past threshold switch together."""
    net.flip(first)
    times, steps = [0.0], 0
    while len(times) < max_flips:
        P = net.power(V)
        sign = np.where(net.metal, -1.0, 1.0)
        goal = np.where(net.metal, net.rise_off, net.rise_on)
        if not (sign * (P - goal) > 0).any():
            break
        while True:
            net.T += h * (P - net.T)
            steps += 1
            assert steps < 1000000, "time stepping does not settle"
            hit = sign * (net.T - goal) > 0
            if hit.any():
                break
        for b in np.flatnonzero(hit):
            net.flip(int(b))
            times.append(steps * h)
    return times


def sweep_up(net, probe=None):
    """Raise the voltage quasi-statically until a metallic path spans."""
    sizes, gain = [], np.inf
    while not net.spans():
        p = np.maximum(net.power(1.0), 1e-30)
        trigger = np.where(net.metal, np.inf, np.sqrt(net.rise_on / p))
        b = int(np.argmin(trigger))
        V = trigger[b]
        net.T = net.power(V)
        before = net.current(V)
        old = copy.deepcopy(net) if probe else None
        times, g = event_avalanche(net, V, b)
        sizes.append(len(times))
        gain = min(gain, g)
        if probe and len(times) > 1:
            probe(old, V, b, times)
    return V, sizes, gain, before, net.current(V)


def sweep_down(net, to_end):
    """Lower the voltage until the path is lost, or until all is insulating."""
    sizes, gain = [], np.inf
    while net.metal.any():
        p = np.maximum(net.power(1.0), 1e-30)
        trigger = np.where(net.metal, np.sqrt(net.rise_off / p), 0.0)
        b = int(np.argmax(trigger))
        V = trigger[b]
        net.T = net.power(V)
        before = net.current(V)
        times, g = event_avalanche(net, V, b)
        sizes.append(len(times))
        gain = min(gain, g)
        if not to_end and not net.spans():
            break
    return V, sizes, gain, before, net.current(V)


def record_sizes(levels):
    """Avalanches start where a level exceeds all earlier levels."""
    highest = np.maximum.accumulate(levels)
    starts = np.flatnonzero(np.r_[True, levels[1:] > highest[:-1]])
    return np.diff(np.append(starts, len(levels)))


print(f"Insulating / metallic resistance: {resistance_ins/1e3:.0f} / "
      f"{resistance_ins/r/1e3:.0f} kohm")
print(f"Heat loss {heat_loss*1e6:.1f} uW/K, thermal time {tau_us:.1f} us, "
      f"mean switching rise {mean_rise:.0f} K")
print(f"eta = {eta:.2f}, eta*r = {eta*r:.2f}, spread: lattice "
      f"{spread_lattice:.1f}, chain {spread_chain:.1f}")

# A single switchable bond in series: latching versus endless oscillation.
Lo = 10
rises = np.full(Lo, 1e9)
rises[3] = 1.0
Vo = Lo * np.sqrt(1.5)
P_ins, P_met = 1.5, r * (Vo / (r * (Lo - 1) + 1)) ** 2
period = (np.log((P_ins - 0.5) / (P_ins - 1))
          + np.log((1 - P_met) / (0.5 - P_met)))
measured = []
for h in (None, 0.01, 0.001):
    osc = Network(Lo, 1, rise_on=rises, ratio=0.5)
    osc.T[3] = 1.0
    if h is None:
        times = event_avalanche(osc, Vo, 3, max_flips=21)[0]
    else:
        times = stepped_avalanche(osc, Vo, 3, h, max_flips=21)
    assert len(times) == 21
    measured.append((times[20] - times[0]) / 10)
assert abs(measured[0] - period) < 1e-9
assert abs(measured[1] - period) < 0.05
assert abs(measured[2] - period) < 0.005
latch = Network(Lo, 1, rise_on=rises)
latch.T[3] = 1.0
assert len(event_avalanche(latch, Vo, 3)[0]) == 1
print(f"Oscillator with eta = 0.50: period formula {period*tau_us:.4f} us, "
      f"event-driven {measured[0]*tau_us:.4f} us")
print(f"  Euler period, step 0.01 / 0.001 tau: {measured[1]*tau_us:.4f} / "
      f"{measured[2]*tau_us:.4f} us")

# Full network dynamics of short chains against the record rule.
gains = []
Lc = 40
k = np.arange(Lc)
for _ in range(20):
    chain = Network(Lc, 1, spread_chain)
    up_levels = np.sqrt(np.sort(chain.rise_on)) * (Lc - k + k / r)
    off_sorted = np.sort(chain.rise_off)[::-1]
    down_levels = np.sqrt(off_sorted / r) * (Lc - k + r * k)
    up = sweep_up(chain)
    down = sweep_down(chain, True)
    assert up[1] == record_sizes(up_levels).tolist()
    assert down[1] == record_sizes(-down_levels).tolist()
    assert abs(up[0] / up_levels.max() - 1) < 1e-9
    gains += [up[2], down[2]]
print("Chain, 40 bonds, 20 samples: all on and off avalanches match records")

# Long chains: statistics against the infinite-length prediction.
a, s = 1 - 1 / r, spread_chain
x_c = (s - a * (1 - s)) / (3 * a * s)
starts_per_bond = quad(
    lambda x: 1 - a * (1 - s + 2 * s * x) / (s * (1 - a * x)), 0, x_c)[0]
mean_limit = x_c / starts_per_bond
print(f"Chain limit: x_c = {x_c:.4f}, breakdown size/L = {1-x_c:.4f}, "
      f"mean precursor = {mean_limit:.4f}")
mean_square = {}
for L, samples in ((100, 1000), (1000, 1000), (10000, 200), (100000, 100)):
    k = np.arange(L)
    precursors, final = [], []
    for _ in range(samples):
        rise = np.sort(1 + s * (2 * rng.random(L) - 1))
        sizes = record_sizes(np.sqrt(rise) * (L - k + k / r))
        precursors.append(sizes[:-1])
        final.append(sizes[-1])
    pooled = np.concatenate(precursors).astype(float)
    mean_square[L] = np.mean(pooled ** 2)
    print(f"  Chain L={L}: precursor mean {pooled.mean():.3f}, mean square "
          f"{mean_square[L]:.1f}, breakdown/L {np.mean(final)/L:.4f}")
assert abs(np.mean(final) / L - (1 - x_c)) < 0.01
assert abs(pooled.mean() / mean_limit - 1) < 0.03
assert mean_square[100000] > 2 * mean_square[1000]

# Time-step study: identical starting states, Euler against event-driven.
# The last-switch time is compared for every avalanche with more than one
# event, whether or not the Euler run gives the right size,
# so that all step sizes are judged on the same set.
step_sizes = (0.5, 0.1, 0.02, 0.002)
wrong = {h: [] for h in step_sizes}
time_error = {h: [] for h in step_sizes}
step_cut_error = {h: 0.0 for h in step_sizes}


def compare_steps(old, V, b, times):
    for h in step_sizes:
        trial = copy.deepcopy(old)
        stepped = stepped_avalanche(trial, V, b, h)
        wrong[h].append(len(stepped) != len(times))
        time_error[h].append(abs(stepped[-1] - times[-1]))
        step_cut_error[h] = max(step_cut_error[h],
                                trial.conservation_errors()[0])


for _ in range(20):
    gains.append(sweep_up(Network(8, 8, spread_lattice), compare_steps)[2])
print(f"Time-step study, 8 x 8, 20 samples: "
      f"{len(wrong[0.5])} avalanches with more than one event")
for h in step_sizes:
    print(f"  Step {h:.3f} tau: wrong size {100*np.mean(wrong[h]):.1f} %, "
          f"median last-switch error {np.median(time_error[h])*tau_us:.4f} us,"
          f" cut error {step_cut_error[h]:.1e}")
assert np.mean(wrong[0.002]) <= min(0.1, np.mean(wrong[0.5]))
assert np.median(time_error[0.002]) < 0.1 * np.median(time_error[0.5])
assert max(step_cut_error.values()) < 1e-9

# Lattice-size study and hysteresis.
breakdown_mean, hold_ratio = {}, []
worst_cut = worst_power = worst_fresh = 0.0
for L, samples in ((5, 150), (10, 60), (20, 16)):
    precursors, final, thresholds, offs = [], [], [], 0
    for sample in range(samples):
        net = Network(L, L, spread_lattice)
        V, sizes, gain, I_before, I_after = sweep_up(net)
        gains.append(gain)
        precursors += sizes[:-1]
        final.append(sizes[-1])
        thresholds.append(V / L)
        offs += (sum(sizes) - int(net.metal.sum())) // 2
        cut, balance = net.conservation_errors()
        fresh = solve_network(net.head, net.tail, net.n, net.g)[1]
        worst_cut = max(worst_cut, cut)
        worst_power = max(worst_power, balance)
        worst_fresh = max(worst_fresh, np.max(np.abs(fresh - net.phi)))
        if L == 10 and sample < 20:
            metal_count = int(net.metal.sum())
            hold = sweep_down(net, False)
            gains.append(hold[2])
            hold_ratio.append(hold[0] / V)
            if sample == 0:
                print(f"Sample 10 x 10: {len(sizes)} avalanches, last size "
                      f"{sizes[-1]}, {metal_count} of {len(net.g)} metallic")
                print(f"  Threshold {V*volt:.3f} V, current "
                      f"{I_before*microamp:.2f} -> {I_after*microamp:.2f} uA")
                print(f"  Path lost at {hold[0]*volt:.3f} V, current "
                      f"{hold[3]*microamp:.3f} -> {hold[4]*microamp:.3f} uA")
    breakdown_mean[L] = np.mean(final)
    pre_error = np.std(precursors) / np.sqrt(max(len(precursors), 1))
    final_error = np.std(final, ddof=1) / np.sqrt(samples)
    print(f"Lattice L={L}, {samples} samples: precursor mean "
          f"{np.mean(precursors):.3f} +- {pre_error:.3f} "
          f"(n={len(precursors)})")
    print(f"  Breakdown size {np.mean(final):.2f} +- {final_error:.2f}, "
          f"/L {np.mean(final)/L:.3f}, /L^2 {np.mean(final)/L**2:.4f}")
    print(f"  Threshold voltage per bond length {np.mean(thresholds)*volt:.4f}"
          f" V, switch-off events {offs}")
assert breakdown_mean[20] > 1.5 * breakdown_mean[5]
assert np.mean(hold_ratio) < 0.7
print(f"Path-loss / threshold voltage, 10 x 10, 20 samples: "
      f"{np.mean(hold_ratio):.3f}")

assert max(worst_cut, worst_power, worst_fresh) < 1e-9
print(f"Largest relative errors: cut current {worst_cut:.1e}, "
      f"power balance {worst_power:.1e}")
print(f"Largest potential error against fresh solve, per applied volt: "
      f"{worst_fresh:.1e}")
bound = 1 - np.sqrt(eta * r)
assert min(gains) >= bound - 1e-7
print(f"Smallest rise of F per event / barrier: {min(gains):.4f}, "
      f"guaranteed {bound:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Insulating / metallic resistance: 100 / 10 kohm
Heat loss 1.0 uW/K, thermal time 1.0 us, mean switching rise 10 K
eta = 0.08, eta*r = 0.80, spread: lattice 0.5, chain 0.8
Oscillator with eta = 0.50: period formula 1.6363 us, event-driven 1.6363 us
  Euler period, step 0.01 / 0.001 tau: 1.6490 / 1.6360 us
Chain, 40 bonds, 20 samples: all on and off avalanches match records
Chain limit: x_c = 0.2870, breakdown size/L = 0.7130, mean precursor = 2.3475
  Chain L=100: precursor mean 1.997, mean square 8.8, breakdown/L 0.7251
  Chain L=1000: precursor mean 2.230, mean square 20.4, breakdown/L 0.7168
  Chain L=10000: precursor mean 2.329, mean square 43.9, breakdown/L 0.7120
  Chain L=100000: precursor mean 2.337, mean square 98.8, breakdown/L 0.7131
Time-step study, 8 x 8, 20 samples: 20 avalanches with more than one event
  Step 0.500 tau: wrong size 100.0 %, median last-switch error 3.1018 us, cut error 3.6e-15
  Step 0.100 tau: wrong size 55.0 %, median last-switch error 0.3386 us, cut error 3.2e-15
  Step 0.020 tau: wrong size 20.0 %, median last-switch error 0.0713 us, cut error 3.6e-15
  Step 0.002 tau: wrong size 0.0 %, median last-switch error 0.0060 us, cut error 4.9e-15
Lattice L=5, 150 samples: precursor mean 1.138 +- 0.064 (n=29)
  Breakdown size 9.74 +- 0.41, /L 1.948, /L^2 0.3896
  Threshold voltage per bond length 0.7355 V, switch-off events 5
Sample 10 x 10: 1 avalanches, last size 74, 70 of 181 metallic
  Threshold 7.108 V, current 71.08 -> 518.91 uA
  Path lost at 0.943 V, current 17.910 -> 9.426 uA
Lattice L=10, 60 samples: precursor mean 1.462 +- 0.176 (n=13)
  Breakdown size 61.03 +- 2.74, /L 6.103, /L^2 0.6103
  Threshold voltage per bond length 0.7157 V, switch-off events 48
Lattice L=20, 16 samples: precursor mean nan +- nan (n=0)
  Breakdown size 362.12 +- 7.68, /L 18.106, /L^2 0.9053
  Threshold voltage per bond length 0.7086 V, switch-off events 121
Path-loss / threshold voltage, 10 x 10, 20 samples: 0.140
Largest relative errors: cut current 2.1e-14, power balance 3.8e-15
Largest potential error against fresh solve, per applied volt: 3.0e-15
Smallest rise of F per event / barrier: 0.1438, guaranteed 0.1056
ALL CHECKS PASSED
```
